# Inferring a tunnelling barrier height from logarithmic oxide growth: test program

```python
"""
Result under test: if an oxide film grows by electron tunnelling through a
rectangular barrier, a late growth of s nm per decade of time implies
    phi = (hbar^2 / 2m) * (ln 10 / (2 s))^2,   about 0.56 eV for s = 0.30 nm.
Symbols: phi barrier height above the Fermi level (eV), kappa decay constant
(1/nm), X film thickness (nm), t time (s), T temperature (K), V rise of the
barrier from the metal side to the outer side (eV), a = 2 kappa X.
Also sized: mass, tilt, electron supply and thermal emission.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid, cumulative_trapezoid
from scipy.optimize import brentq

LN10 = np.log(10.0)
# sqrt(2m)/hbar in 1/(nm sqrt(eV))
WAVE = np.sqrt(2 * const.m_e * const.e) / const.hbar * 1e-9
K_B = const.k / const.e                      # eV/K
H_EV = const.h / const.e                     # eV s
# m/(2 pi^2 hbar^3) in 1/(nm^2 s eV^2)
SUPPLY = const.m_e * const.e**2 / (2 * np.pi**2 * const.hbar**3) * 1e-18

# ---------------- inputs of the example ----------------
slope = 0.30                                 # nm per decade
slope_error = 0.02                           # nm per decade
unit_volume = 0.075                          # nm^3 per Y2O3 unit, rough
electrons_per_unit = 6
volume = unit_volume / electrons_per_unit    # nm^3 of oxide per electron
T_cold, T_room = 150.0, 300.0                # K
t_start, t_end = 1e3, 1e4                    # s


def barrier_from_slope(s, mass_ratio=1.0):
    return (LN10 / (2 * s) / WAVE)**2 / mass_ratio


phi = barrier_from_slope(slope)
kappa = WAVE * np.sqrt(phi)


# ---------------- test: exact wave matching, then growth ----------------
def exact_transmission(X, energy, height):
    """Solve the four matching conditions at the two barrier faces."""
    k, q = WAVE * np.sqrt(energy), WAVE * np.sqrt(height)
    d = np.exp(-q * X)
    matrix = np.array([[1, -1, -d, 0],
                       [-1j * k, q, -q * d, 0],
                       [0, d, 1, -1],
                       [0, -q * d, q, -1j * k]], dtype=complex)
    rhs = np.array([-1, -1j * k, 0, 0], dtype=complex)
    return abs(np.linalg.solve(matrix, rhs)[3])**2


X_grid = np.linspace(2.0, 5.0, 601)
exact_slopes = []
for energy in (2.0, 5.0):
    prob = np.array([exact_transmission(X, energy, phi) for X in X_grid])
    log_time = np.log10(cumulative_trapezoid(1 / prob, X_grid))
    first = np.interp(4.2, X_grid[1:], log_time)
    exact_slopes.append(np.interp(first + 1, log_time, X_grid[1:]) - 4.2)
assert np.allclose(exact_slopes, slope, rtol=1e-3)

# ---------------- test: closed growth law against an ODE solver ----------
X0, u = 1.0, 1e4
times = np.array([1e-3, 1e-1, 1e1, 1e2])
ode = solve_ivp(lambda t, X: u * np.exp(-2 * kappa * X), (0, 1e2), [X0],
                method="LSODA", t_eval=times, rtol=1e-9, atol=1e-11)
closed = np.log(np.exp(2 * kappa * X0) + 2 * kappa * u * times) / (2 * kappa)
assert ode.success and np.allclose(ode.y[0], closed, atol=1e-6)


# ---------------- tilted barrier at fixed voltage ----------------
def effective_height(inner, V):
    outer = inner + V
    return (2 / 3 * (outer**1.5 - inner**1.5) / V)**2


def tunnelling_exponent(X, inner, V):
    return quad(lambda x: 2 * WAVE * np.sqrt(inner + V * x / X), 0, X)[0]


tilts = (-1.0, -0.2, 0.2, 1.0)
inner_heights = []
for V in tilts:
    inner = brentq(lambda p: effective_height(p, V) - phi,
                   max(0.0, -V) + 1e-9, 3.0)
    inner_heights.append(inner)
    for X_low, X_high in ((2.0, 3.0), (4.0, 5.0)):
        rise = (tunnelling_exponent(X_high, inner, V)
                - tunnelling_exponent(X_low, inner, V))
        assert abs(LN10 / rise - slope) < 1e-5


# ---------------- electron supply ----------------
def cold_flux(X, height):
    """Closed zero-temperature one-way flux, 1/(nm^2 s)."""
    a = 2 * WAVE * np.sqrt(height) * X
    return (height / (2 * np.pi * H_EV * X**2) * np.exp(-a)
            * (1 + 3 / a + 3 / a**2))


def thermal_flux(X, height, T):
    """Energy integral of supply times semiclassical transmission."""
    E = np.linspace(-5.0, height + 1.0, 4001)
    supply = K_B * T * np.logaddexp(0.0, -E / (K_B * T))
    root = np.sqrt(np.maximum(height - E, 0.0))
    X = np.atleast_1d(X)
    integrand = np.exp(-2 * WAVE * X[:, None] * root) * supply
    return SUPPLY * trapezoid(integrand, E, axis=1)


def fermi_sea_flux(X, height, E_F=5.0):
    """Sum over the filled Fermi sphere of velocity times transmission."""
    k_F = WAVE * np.sqrt(E_F)
    speed = const.hbar / const.m_e * 1e18    # nm^2/s, times k gives nm/s

    def integrand(k):
        E_x = (k / WAVE)**2
        D = np.exp(-2 * WAVE * X * np.sqrt(height + E_F - E_x))
        return speed * k * D * np.pi * (k_F**2 - k**2) / (4 * np.pi**3)
    return quad(integrand, 0.6 * k_F, k_F, epsabs=0, epsrel=1e-9,
                limit=200)[0]


for X in (3.0, 4.2):
    assert abs(fermi_sea_flux(X, phi) / cold_flux(X, phi) - 1) < 1e-4
    # remaining difference: small heating at 5 K and the energy grid
    assert abs(thermal_flux(X, phi, 5.0)[0] / cold_flux(X, phi) - 1) < 2e-3


def emission_flux(height, T):
    return SUPPLY * (K_B * T)**2 * np.exp(-height / (K_B * T))


for T in (T_cold, T_room):
    kT = K_B * T
    direct = SUPPLY * quad(
        lambda E: (E - phi) / (np.exp(E / kT) + 1), phi, phi + 40 * kT,
        epsabs=0, epsrel=1e-9)[0]
    assert abs(direct / emission_flux(phi, T) - 1) < 1e-6


# ---------------- growth with the full supply ----------------
def thickness_at(height, T, when):
    X = np.linspace(2.0, 7.0, 1001)
    t = cumulative_trapezoid(1 / (volume * thermal_flux(X, height, T)), X)
    assert t[0] < min(when) and t[-1] > max(when)
    return np.interp(np.log(when), np.log(t), X[1:])


window = np.array([t_start, t_end])
X_5K = thickness_at(phi, 5.0, window)
X_cold = thickness_at(phi, T_cold, window)
slope_5K, slope_cold = np.diff(X_5K)[0], np.diff(X_cold)[0]
assert slope_5K < slope_cold < slope


def slope_misfit(height):
    return np.diff(thickness_at(height, T_cold, window))[0] - slope


phi_refit = brentq(slope_misfit, 0.45, 0.65, xtol=1e-5)
assert phi_refit < phi

# ---------------- can emission over the top bypass tunnelling? ----------
needed_rate = slope / (LN10 * t_end)         # nm/s at the end of the window
rate_cold = volume * emission_flux(phi, T_cold)
rate_room = volume * emission_flux(phi, T_room)
T_equal = brentq(lambda T: np.log(volume * emission_flux(phi, T)
                                  / needed_rate), 100.0, 300.0)
assert rate_cold < 0.01 * needed_rate and rate_room > 100 * needed_rate
assert abs(phi - 0.56) < 0.005

# ---------------- printed numbers ----------------
print(f"input growth per decade: {slope:.2f} nm")
print(f"hbar^2/(2 m_e): {1 / WAVE**2:.5f} eV nm^2")
print(f"ln 10: {LN10:.4f}")
print(f"2 kappa: {2 * kappa:.3f} 1/nm")
print(f"kappa: {kappa:.3f} 1/nm")
print(f"inferred barrier height: {phi:.3f} eV")
for energy, value in zip((2, 5), exact_slopes):
    print(f"exact matching, electron energy {energy} eV: "
          f"{value:.4f} nm per decade")
for s in (slope - slope_error, slope + slope_error):
    print(f"barrier if growth is {s:.2f} nm per decade: "
          f"{barrier_from_slope(s):.3f} eV")
print(f"barrier if mass is 0.5 m_e: {barrier_from_slope(slope, 0.5):.3f} eV")
for V, inner in zip(tilts, inner_heights):
    print(f"tilt {V:+.1f} eV: metal side {inner:.3f} eV, "
          f"outer side {inner + V:.3f} eV, mean {inner + V / 2:.3f} eV")
print(f"oxide volume per Y2O3 unit (rough): {unit_volume:.3f} nm^3")
print(f"oxide volume per electron: {volume:.4f} nm^3")
print(f"time window: {t_start:.0f} to {t_end:.0f} s")
print(f"full supply, 5 K: X = {X_5K[0]:.2f} to {X_5K[1]:.2f} nm")
print(f"full supply, 5 K: {slope_5K:.3f} nm per decade")
print(f"full supply, {T_cold:.0f} K: X = {X_cold[0]:.2f} to "
      f"{X_cold[1]:.2f} nm")
print(f"full supply, {T_cold:.0f} K: {slope_cold:.3f} nm per decade")
print(f"barrier refitted with full supply, {T_cold:.0f} K: "
      f"{phi_refit:.3f} eV")
print(f"field of 0.2 V across final film: {10 * 0.2 / X_cold[1]:.2f} MV/cm")
print(f"field of 1.0 V across final film: {10 * 1.0 / X_cold[1]:.2f} MV/cm")
print(f"growth rate needed at {t_end:.0f} s: {needed_rate:.2e} nm/s")
for T, rate in ((T_cold, rate_cold), (T_room, rate_room)):
    print(f"phi/kT at {T:.0f} K: {phi / (K_B * T):.1f}")
    print(f"growth fed by emission without reflection at {T:.0f} K: {rate:.2e} nm/s")
    print(f"ratio to needed rate at {T:.0f} K: {rate / needed_rate:.1e}")
print(f"temperature where emission without reflection equals need: {T_equal:.0f} K")
print("checks complete")
```

It prints:

```
input growth per decade: 0.30 nm
hbar^2/(2 m_e): 0.03810 eV nm^2
ln 10: 2.3026
2 kappa: 7.675 1/nm
kappa: 3.838 1/nm
inferred barrier height: 0.561 eV
exact matching, electron energy 2 eV: 0.3000 nm per decade
exact matching, electron energy 5 eV: 0.3000 nm per decade
barrier if growth is 0.28 nm per decade: 0.644 eV
barrier if growth is 0.32 nm per decade: 0.493 eV
barrier if mass is 0.5 m_e: 1.122 eV
tilt -1.0 eV: metal side 1.101 eV, outer side 0.101 eV, mean 0.601 eV
tilt -0.2 eV: metal side 0.663 eV, outer side 0.463 eV, mean 0.563 eV
tilt +0.2 eV: metal side 0.463 eV, outer side 0.663 eV, mean 0.563 eV
tilt +1.0 eV: metal side 0.101 eV, outer side 1.101 eV, mean 0.601 eV
oxide volume per Y2O3 unit (rough): 0.075 nm^3
oxide volume per electron: 0.0125 nm^3
time window: 1000 to 10000 s
full supply, 5 K: X = 4.24 to 4.52 nm
full supply, 5 K: 0.282 nm per decade
full supply, 150 K: X = 4.26 to 4.55 nm
full supply, 150 K: 0.286 nm per decade
barrier refitted with full supply, 150 K: 0.514 eV
field of 0.2 V across final film: 0.44 MV/cm
field of 1.0 V across final film: 2.20 MV/cm
growth rate needed at 10000 s: 1.30e-05 nm/s
phi/kT at 150 K: 43.4
growth fed by emission without reflection at 150 K: 2.96e-10 nm/s
ratio to needed rate at 150 K: 2.3e-05
phi/kT at 300 K: 21.7
growth fed by emission without reflection at 300 K: 3.16e+00 nm/s
ratio to needed rate at 300 K: 2.4e+05
temperature where emission without reflection equals need: 196 K
checks complete
```
